**Numerical test of void thermomigration by surface diffusion**

The program tests $V=3D_s\delta Q^*G/(kT_0^2a)$ for an insulating spherical void. Here $D_s$ is the surface diffusivity, $\delta$ the mobile-layer thickness, $Q^*$ the heat of transport, $G$ the distant temperature gradient, $T_0$ the mean temperature and $a$ the radius. A finite-volume heat solution gives the wall factor 1.5001 for an insulating void and 1.0001 for $\mathrm{Bi}=1$, and the program asserts agreement with $3/(2+\mathrm{Bi})$ within 0.002. An atom balance on rings of the wall gives 0.9994 of the formula velocity, a normal velocity proportional to $\cos\theta$, and a radius exponent of $-1.00000$. With temperature-dependent mobility, doubling the gradient multiplies the relative velocity shift by 3.999 and the relative $\ell=2$ distortion rate by 2.001, which confirms second and first order. Further assertions cover the uniform radiation kernel, the vapour velocity and the barrier to a one-layer pit on a wide facet. For a 1 μm void with rough copper parameters at 1000 K and 100 K/cm, the output gives about 143 nm/h. This is proportional to $D_s$, whose value here is at the high end for copper. The output also gives a barrier of 524 eV for a one-layer pit, which counts the thermal drive alone and needs a facet larger in radius than the critical 759 nm. The equilibrium facet on this void has a radius of only about 91 nm, and with the capillary drive included the pit barrier is about 30 eV. That is still far above $kT_0$, so for the assumed step energy the velocity applies to a wall with a ready supply of steps.

## Check in Python

```python
"""Thermomigration of an insulating spherical void by surface diffusion.

Result under test:  V = 3 D_s delta Q G / (k T0^2 a)
  V      void velocity, positive towards the hot side
  D_s    surface diffusivity;  delta  thickness of the mobile layer
  Q      heat of transport (positive: atoms drift to the cold side)
  G      far temperature gradient;  T0  mean temperature;  a  void radius
The wall temperature is T0 + (3/2) G a cos(theta).
Independent road: finite-volume heat conduction around the void, followed by
an atom balance on each ring of the wall. All internal values are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

kB, eV = const.k, const.e

# Rough values for copper near 1000 K; D_s is at the high end
T0 = 1000.0               # K
G = 1.0e4                 # K/m
a = 1.0e-6                # m
D_s = 1.0e-9              # m^2/s
E_s = 0.8 * eV            # activation energy of surface diffusion
Q = 0.5 * eV              # heat of transport, assumed
Omega = 1.18e-29          # atomic volume, m^3
delta = Omega ** (1 / 3)  # one atomic layer
gamma = 1.7               # surface energy, J/m^2
dgamma_dT = -3.0e-4       # J/(m^2 K)
K_heat = 350.0            # heat conductivity, W/(m K)
alpha_heat = 1.0e-4       # thermal diffusivity, m^2/s
D_lattice = 1.0e-15       # m^2/s
p_vap = 3.0e-6            # vapour pressure at T0, Pa
L_vap = 3.3 * eV          # heat of evaporation per atom
mass = 63.5 * const.atomic_mass
mean_free_path = 1.0e-8   # heat carriers, m
step_energy = 0.05 * eV   # step free energy per atomic length


def wall_temperature(biot, n_s=240, n_mu=40, outer=30.0):
    """(T_wall - T0)/(G a) on rings of equal width in mu = cos(theta).

    Conservative finite volumes in s = ln(r/a) and mu. At the wall the heat
    lost to the void is biot * T_wall; biot = 0 is an insulating void."""
    ds, dmu = np.log(outer) / n_s, 2.0 / n_mu
    mu = -1 + (np.arange(n_mu) + 0.5) * dmu
    w = np.exp(np.arange(n_s + 1) * ds)
    main = np.zeros(n_s)
    main[:-1] -= w[1:-1] / ds**2
    main[1:] -= w[1:-1] / ds**2
    main[0] -= w[0] * biot / (1 + biot * ds / 2) / ds
    main[-1] -= 2 * w[-1] / ds**2
    off = w[1:-1] / ds**2
    radial = diags([off, main, off], [-1, 0, 1])
    face = 1 - (-1 + np.arange(1, n_mu) * dmu) ** 2
    ang = np.zeros(n_mu)
    ang[:-1] -= face / dmu**2
    ang[1:] -= face / dmu**2
    angular = diags([face / dmu**2, ang, face / dmu**2], [-1, 0, 1])
    shell = diags([np.diff(w) / ds], [0])
    matrix = kron(radial, identity(n_mu)) + kron(shell, angular)
    rhs = np.zeros((n_s, n_mu))
    rhs[-1] = -2 * w[-1] / ds**2 * outer * mu
    field = spsolve(matrix.tocsc(), rhs.ravel()).reshape(n_s, n_mu)
    return mu, field[0] / (1 + biot * ds / 2)


def ring_velocity(radius, gradient, mu, shape, full_mobility=True):
    """Normal wall velocity from the atom balance of each ring."""
    dmu = mu[1] - mu[0]
    T = T0 + gradient * radius * shape
    Tf = 0.5 * (T[1:] + T[:-1]) if full_mobility else np.full(len(T) - 1, T0)
    diffusivity = D_s * np.exp(-E_s / kB * (1 / Tf - 1 / T0))
    M = diffusivity * (delta / Omega) * Q / (kB * Tf**2)
    mu_face = 0.5 * (mu[1:] + mu[:-1])
    sin_face = np.sqrt(1 - mu_face**2)
    surface_gradient = sin_face / radius * np.diff(T) / dmu
    current = np.zeros(len(mu) + 1)
    current[1:-1] = -M * surface_gradient * 2 * np.pi * radius * sin_face
    return Omega * np.diff(current) / (2 * np.pi * radius**2 * dmu)


def centroid_velocity(v_n, mu):
    return 1.5 * np.sum(mu * v_n) * (mu[1] - mu[0])


def formula(radius):
    return 3 * D_s * delta * Q * G / (kB * T0**2 * radius)


# Heat conduction: insulating wall and wall with heat exchange
mu, shape = wall_temperature(0.0)
factor = np.sum(mu * shape) / np.sum(mu**2)
assert np.max(np.abs(shape - 1.5 * mu)) < 2e-3
_, shape_exchange = wall_temperature(1.0)
factor_exchange = np.sum(mu * shape_exchange) / np.sum(mu**2)
assert abs(factor_exchange - 3 / (2 + 1.0)) < 2e-3

# Diffuse radiation in a sphere: exchange kernel from its geometric definition
rng = np.random.default_rng(1)
p1, p2 = rng.normal(size=(2, 200, 3))
p1 /= np.linalg.norm(p1, axis=1)[:, None]
p2 /= np.linalg.norm(p2, axis=1)[:, None]
d = p2 - p1
dist = np.linalg.norm(d, axis=1)
cos1 = -np.sum(d * p1, axis=1) / dist
cos2 = np.sum(d * p2, axis=1) / dist
assert np.allclose(cos1 * cos2 / (np.pi * dist**2), 1 / (4 * np.pi), rtol=1e-8)

# Rigid translation, magnitude and direction of the velocity
V = formula(a)
v_n = ring_velocity(a, G, mu, shape)
V_ring = centroid_velocity(v_n, mu)
profile_error = np.max(np.abs(v_n - V * mu)) / V
assert profile_error < 5e-3
assert V_ring > 0 and abs(V_ring / V - 1) < 5e-3

# Radius exponent from the ring balance
radii = np.array([0.25, 0.5, 1.0, 2.0]) * 1e-6
V_rings = np.array([centroid_velocity(ring_velocity(r, G, mu, shape), mu)
                    for r in radii])
exponent = np.polyfit(np.log(radii), np.log(V_rings), 1)[0]
assert abs(exponent + 1) < 1e-4

# Variable mobility: velocity shift of second order, distortion of first order
shift, distortion = [], []
for scale in (1000, 2000):
    full = ring_velocity(a, scale * G, mu, shape)
    flat = ring_velocity(a, scale * G, mu, shape, full_mobility=False)
    base = centroid_velocity(flat, mu)
    shift.append(centroid_velocity(full, mu) / base - 1)
    P2 = 1.5 * mu**2 - 0.5
    distortion.append(2.5 * np.sum(P2 * (full - flat)) * (mu[1] - mu[0]) / base)
shift_ratio = shift[1] / shift[0]
distortion_ratio = distortion[1] / distortion[0]
assert abs(shift_ratio - 4) < 0.2
assert abs(distortion_ratio - 2) < 0.1

# Evaporation and condensation across the void, collisionless vapour
T_wall = T0 + G * a * shape
pressure = p_vap * np.exp(-L_vap / kB * (1 / T_wall - 1 / T0))
emission = pressure / np.sqrt(2 * np.pi * mass * kB * T_wall)
V_vap_ring = centroid_velocity(Omega * (emission - emission.mean()), mu)
V_vap = (Omega * p_vap / np.sqrt(2 * np.pi * mass * kB * T0)
         * (L_vap / (kB * T0) - 0.5) * 1.5 * G * a / T0)
assert abs(V_vap_ring / V_vap - 1) < 5e-3

# Nucleation of a one-layer pit on a wide perfect facet, thermal drive only
drive = Q * 3 * G * a / T0            # pole-to-pole driving energy per atom
barrier = np.pi * step_energy**2 / drive
R_crit = step_energy * delta / drive


def island_energy(R):
    return (2 * np.pi * R * step_energy / delta
            - np.pi * R**2 * drive / delta**2) / eV


best = minimize_scalar(lambda x: -island_energy(x * delta),
                       bounds=(1.0, 1e5), method="bounded")
assert abs(-best.fun * eV / barrier - 1) < 1e-5
assert abs(best.x * delta / R_crit - 1) < 1e-3


def chi(radius):
    return Q * 1.5 * G * radius / T0 / (2 * gamma * Omega / radius)


biot = 4 * const.sigma * T0**3 * a / K_heat
print("INPUTS (rough values for copper, D_s at the high end)")
print(f"temperature T0 = {T0:.0f} K")
print(f"far gradient G = {G/100:.0f} K/cm")
print(f"void radius a = {a*1e6:.1f} um")
print(f"surface diffusivity D_s = {D_s*1e4:.1e} cm2/s")
print(f"surface activation energy = {E_s/eV:.2f} eV")
print(f"heat of transport Q (assumed) = {Q/eV:.2f} eV")
print(f"atomic volume = {Omega*1e27:.4f} nm3")
print(f"layer thickness delta = {delta*1e9:.4f} nm")
print(f"surface energy = {gamma:.2f} J/m2")
print(f"its temperature slope = {dgamma_dT:.1e} J/(m2 K)")
print(f"heat conductivity = {K_heat:.0f} W/(m K)")
print(f"thermal diffusivity = {alpha_heat*1e4:.1f} cm2/s")
print(f"lattice diffusivity = {D_lattice*1e4:.1e} cm2/s")
print(f"vapour pressure = {p_vap:.1e} Pa")
print(f"heat of evaporation = {L_vap/eV:.2f} eV per atom")
print(f"heat-carrier mean free path = {mean_free_path*1e9:.0f} nm")
print(f"step free energy = {step_energy/eV:.3f} eV per atomic length")
print("TESTS")
print(f"wall factor, insulating, numerical = {factor:.4f}")
print(f"wall factor, Bi = 1, numerical = {factor_exchange:.4f}")
print(f"largest error of v_n against V cos(theta) = {profile_error:.1e} of V")
print(f"ring-balance V / formula V = {V_ring/V:.4f}")
print(f"radius exponent from ring balance = {exponent:.5f}")
print(f"velocity shift on doubling G: factor {shift_ratio:.3f}")
print(f"l=2 distortion rate / V on doubling G: factor {distortion_ratio:.3f}")
print("RESULTS")
print(f"undisturbed pole-to-pole difference = {2*G*a*1e3:.1f} mK")
print(f"wall pole-to-pole difference = {3*G*a*1e3:.1f} mK")
print(f"Q/(k T0) = {Q/(kB*T0):.3f}")
print(f"void velocity V = {V*1e9*3600:.1f} nm/h = {V:.3e} m/s")
print(f"time to move one radius = {a/V/3600:.2f} h")
for r in radii:
    print(f"a = {r*1e6:.2f} um: V = {formula(r)*1e9*3600:.1f} nm/h,"
          f" chi = {chi(r):.4f}")
print("NEGLECTED EFFECTS at the example radius")
print(f"radiation number Bi = {biot:.1e}")
print(f"vapour velocity / V = {V_vap/V:.1e}")
print(f"lattice/surface path D_L a/(D_s delta) = {D_lattice*a/(D_s*delta):.1e}")
print(f"surface-energy slope term / Q term = "
      f"{2*Omega*abs(dgamma_dT)*T0/(a*Q):.1e}")
print(f"relative D_s change, mean to pole = {E_s*1.5*G*a/(kB*T0**2):.1e}")
print(f"heat advection V a/alpha = {V*a/alpha_heat:.1e}")
print(f"mean free path / radius = {mean_free_path/a:.1e}")
print(f"pole-to-pole driving energy = {drive/eV:.2e} eV per atom")
print(f"pit barrier, wide facet, thermal drive only = {barrier/eV:.0f} eV")
print(f"thermal energy k T0 = {kB*T0/eV:.4f} eV")
print(f"critical pit radius, thermal drive only = {R_crit*1e9:.0f} nm")
print("OK")
```

Output:

```
INPUTS (rough values for copper, D_s at the high end)
temperature T0 = 1000 K
far gradient G = 100 K/cm
void radius a = 1.0 um
surface diffusivity D_s = 1.0e-05 cm2/s
surface activation energy = 0.80 eV
heat of transport Q (assumed) = 0.50 eV
atomic volume = 0.0118 nm3
layer thickness delta = 0.2277 nm
surface energy = 1.70 J/m2
its temperature slope = -3.0e-04 J/(m2 K)
heat conductivity = 350 W/(m K)
thermal diffusivity = 1.0 cm2/s
lattice diffusivity = 1.0e-11 cm2/s
vapour pressure = 3.0e-06 Pa
heat of evaporation = 3.30 eV per atom
heat-carrier mean free path = 10 nm
step free energy = 0.050 eV per atomic length
TESTS
wall factor, insulating, numerical = 1.5001
wall factor, Bi = 1, numerical = 1.0001
largest error of v_n against V cos(theta) = 1.7e-04 of V
ring-balance V / formula V = 0.9994
radius exponent from ring balance = -1.00000
velocity shift on doubling G: factor 3.999
l=2 distortion rate / V on doubling G: factor 2.001
RESULTS
undisturbed pole-to-pole difference = 20.0 mK
wall pole-to-pole difference = 30.0 mK
Q/(k T0) = 5.802
void velocity V = 142.7 nm/h = 3.963e-11 m/s
time to move one radius = 7.01 h
a = 0.25 um: V = 570.7 nm/h, chi = 0.0019
a = 0.50 um: V = 285.3 nm/h, chi = 0.0075
a = 1.00 um: V = 142.7 nm/h, chi = 0.0300
a = 2.00 um: V = 71.3 nm/h, chi = 0.1198
NEGLECTED EFFECTS at the example radius
radiation number Bi = 6.5e-07
vapour velocity / V = 5.3e-06
lattice/surface path D_L a/(D_s delta) = 4.4e-03
surface-energy slope term / Q term = 8.8e-05
relative D_s change, mean to pole = 1.4e-04
heat advection V a/alpha = 4.0e-13
mean free path / radius = 1.0e-02
pole-to-pole driving energy = 1.50e-05 eV per atom
pit barrier, wide facet, thermal drive only = 524 eV
thermal energy k T0 = 0.0862 eV
critical pit radius, thermal drive only = 759 nm
OK
```
